# Why a nondegenerate band is stationary at K in threefold monolayers: a numerical check

```python
"""
Result under test: in a hexagonal monolayer with a threefold axis, a band that is
nondegenerate at the zone corner K has zero gradient there, with or without time
reversal. Time reversal alone only makes the slopes at K and -K opposite.
Symbols: a lattice constant, R rotation by 120 degrees, q = k - K,
t hopping, gap = band gap at K, delta = relative increase of the hopping
on one bond at fixed lattice (not a strain),
lam = half the valence spin splitting, c = hbar^2/(2 m) in eV nm^2.
General models use a = 1 and energies in arbitrary units.
The MoS2-like example uses eV and nm, with rough round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

ROT = np.array([[-0.5, -np.sqrt(3)/2], [np.sqrt(3)/2, -0.5]])
B = np.array([[1.0, 0.0], ROT @ [1.0, 0.0], ROT @ ROT @ [1.0, 0.0]])
K1 = np.array([4*np.pi/3, 0.0])
M1 = np.array([0.0, 2*np.pi/np.sqrt(3)])


def gradient(func, k, h=1e-3):
    """Fourth-order central differences; func may return an array."""
    return np.array([(8*(func(k+e) - func(k-e)) - (func(k+2*e) - func(k-2*e)))/(12*h)
                     for e in np.eye(2)*h])


def hessian(func, k, h=3e-3):
    ex, ey = np.eye(2)*h
    xx = (func(k+ex) + func(k-ex) - 2*func(k))/h**2
    yy = (func(k+ey) + func(k-ey) - 2*func(k))/h**2
    xy = (func(k+ex+ey) + func(k-ex-ey) - func(k+ex-ey) - func(k-ex+ey))/(4*h**2)
    return xx, yy, xy


# ---------- general three-orbital models ----------
U = np.diag(np.exp(2j*np.pi*np.arange(3)/3))      # rotation acting on the orbitals
SHELLS = [B, np.array([B[0]-B[1], B[1]-B[2], B[2]-B[0]])]


def random_model(rng, threefold):
    """threefold=True: rotation symmetry, no time reversal (complex hoppings).
    threefold=False: time reversal (real hoppings), no rotation symmetry."""
    terms = []
    for shell in SHELLS:
        if threefold:
            hop = 0.1*(rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3)))
            for vec in shell:
                terms.append((vec, hop))
                hop = U @ hop @ U.conj().T
        else:
            for vec in shell:
                terms.append((vec, 0.1*rng.normal(size=(3, 3))))

    def ham(k):
        half = sum(hop*np.exp(1j*(k @ vec)) for vec, hop in terms)
        return np.diag([-6.0, 0.0, 6.0]) + half + half.conj().T
    return ham


def bands_of(ham):
    return lambda k: np.linalg.eigvalsh(ham(k))


def largest_slope(grad):
    return np.max(np.linalg.norm(grad, axis=0))


# K returns to itself up to a reciprocal lattice vector
turns = (B[:2] @ (ROT @ K1 - K1))/(2*np.pi)
assert np.allclose(turns, np.round(turns), atol=1e-12)
det_one_minus_rot = np.linalg.det(np.eye(2) - ROT)
assert abs(det_one_minus_rot - 3) < 1e-12

rng = np.random.default_rng(7)
n_models = 20
c3_K, c3_M, c3_valley, c3_aniso = [], [], [], []
tr_K, tr_M, tr_sum = [], [], []
for _ in range(n_models):
    energy = bands_of(random_model(rng, True))
    assert np.min(np.diff(energy(K1))) > 0.5       # bands really are nondegenerate
    c3_K.append(largest_slope(gradient(energy, K1)))
    c3_M.append(largest_slope(gradient(energy, M1)))
    c3_valley.append(np.max(np.abs(energy(K1) - energy(-K1))))
    xx, yy, xy = hessian(energy, K1)
    c3_aniso.append(max(np.max(np.abs(xx - yy)), np.max(np.abs(xy))))

    energy = bands_of(random_model(rng, False))
    assert np.min(np.diff(energy(K1))) > 0.5
    gK, gKp = gradient(energy, K1), gradient(energy, -K1)
    tr_K.append(largest_slope(gK))
    tr_sum.append(largest_slope(gK + gKp))
    tr_M.append(largest_slope(gradient(energy, M1)))
assert max(c3_K) < 1e-7 and max(c3_aniso) < 1e-6
assert min(c3_M) > 1e-2 and min(c3_valley) > 1e-2
assert min(tr_K) > 1e-2 and max(tr_sum) < 1e-7 and max(tr_M) < 1e-7

# Velocity has no diagonal element at K, but connects different rotation eigenvalues
ham = random_model(rng, True)
HK = ham(K1)
assert np.max(np.abs(HK - np.diag(np.diag(HK)))) < 1e-12
dH = gradient(ham, K1)
diag_velocity = np.max(np.abs([np.diag(d) for d in dH]))
assert diag_velocity < 1e-7
# Force two levels to meet at K: a cone must replace the flat tangent
shift = np.diag([0.0, (HK[0, 0] - HK[1, 1]).real, 0.0])
cone_predicted = abs(dH[0][0, 1])
small = 1e-4
cone = []
for th in np.linspace(0, 2*np.pi, 12, endpoint=False):
    ev = np.linalg.eigvalsh(ham(K1 + small*np.array([np.cos(th), np.sin(th)])) + shift)
    cone.append((ev[1] - ev[0])/(2*small))
cone = np.array(cone)
assert cone_predicted > 1e-2
assert np.max(np.abs(cone/cone_predicted - 1)) < 2e-3

# ---------- MoS2-like conduction valley ----------
a, t, gap, T = 0.32, 1.3, 1.7, 300.0
delta, density_cm2, lam = 0.03, 5e12, 0.075
cond_split, q_offset = 0.003, 0.2                 # rough sizes, used only for estimates
kT = const.k*T/const.e
hbar_eVs = const.hbar/const.e
free_c = const.hbar**2/(2*const.m_e)/const.e*1e18
K = K1/a
A1, A2 = a*B[0], -a*B[2]


def band(k, sign=1, bond=0.0, so=0.0):
    """sign=+1 conduction, -1 valence; so = spin sign times lam."""
    k = np.asarray(k)
    f = (1 + bond) + np.exp(-1j*(k @ A1)) + np.exp(-1j*(k @ A2))
    odd = -2/(3*np.sqrt(3))*np.sum(np.sin(a*(k @ B.T)), axis=-1)
    upper, lower = gap/2, -gap/2 + so*odd
    return (upper+lower)/2 + sign*np.sqrt((upper-lower)**2/4 + t**2*np.abs(f)**2)


hv = np.sqrt(3)*a*t/2
c = hv**2/gap
slope_K = np.linalg.norm(gradient(band, K))
slope_off = np.linalg.norm(gradient(band, K + np.array([0.5, 0.0])))
xx, yy, xy = hessian(band, K)
assert slope_K < 1e-9 and slope_off > 1e-2
assert abs(xx/(2*c) - 1) < 1e-4 and abs(yy/(2*c) - 1) < 1e-4 and abs(xy) < 1e-6
mass_formula, mass_numeric = free_c/c, 2*free_c/xx

# Gap closed: the same lattice gives a cone of slope hbar v
f_abs = lambda k: t*abs(1 + np.exp(-1j*(k @ A1)) + np.exp(-1j*(k @ A2)))
for th in np.linspace(0, 2*np.pi, 7):
    assert abs(f_abs(K + 1e-4*np.array([np.cos(th), np.sin(th)]))/(1e-4*hv) - 1) < 1e-3


def along(q, theta):
    k = K + np.stack([q*np.cos(theta), q*np.sin(theta)], axis=-1)
    return band(k) - gap/2


# Warping coefficient at small q, including its angular form
q_small = 0.02
for th in (0.0, 0.3, 0.8):
    odd_part = (along(q_small, th) - along(q_small, th+np.pi))/2
    predicted = -c*q_small**2*a*q_small/(2*np.sqrt(3))*np.cos(3*th)
    assert abs(odd_part/predicted - 1) < 2e-3
q_th = np.sqrt(kT/c)
E_plus, E_minus = along(q_th, 0.0), along(q_th, np.pi)
warp_formula = a*q_th/(2*np.sqrt(3))
warp_numeric = (E_minus - E_plus)/(2*kT)
assert abs(warp_numeric/warp_formula - 1) < 0.1   # higher orders in q remain here
angles = np.linspace(0, 2*np.pi, 48, endpoint=False)
nonparabolic = np.mean(along(q_th, angles))/kT - 1

# One stronger bond: rotation broken, time reversal kept
strained = lambda k: band(k, bond=delta)
gs, gs_other = gradient(strained, K), gradient(strained, -K)
E_K = np.sqrt(gap**2/4 + (t*delta)**2)
slope_formula = np.sqrt(3)*a*t**2*delta/(2*E_K)
assert abs(np.linalg.norm(gs)/slope_formula - 1) < 1e-6
assert np.linalg.norm(gs + gs_other) < 1e-9
options = dict(xatol=1e-9, fatol=1e-16, maxiter=2000)


def minimum_shift(valley):
    start = valley + np.array([[0, 0], [0.05, 0], [0, 0.05]])
    res = minimize(strained, valley, method="Nelder-Mead",
                   options=dict(options, initial_simplex=start))
    return res.x - valley, res.fun


shift_K, E_min = minimum_shift(K)
shift_Kp, _ = minimum_shift(-K)
shift_formula = 2*delta/(np.sqrt(3)*a)
assert abs(np.linalg.norm(shift_K)/shift_formula - 1) < 0.02
assert np.linalg.norm(shift_K + shift_Kp) < 1e-5
speed = np.linalg.norm(gs)/hbar_eVs*1e-7          # nm/s to cm/s
energy_above = strained(K) - E_min

# Spin-orbit coupling: valleys differ for one spin, yet each stays stationary
masses = []
for s in (1, -1):
    for sign in (1, -1):
        assert np.linalg.norm(gradient(lambda k: band(k, sign, so=s*lam), K)) < 1e-9
    curvature = hessian(lambda k: band(k, so=s*lam), K)[0]
    assert abs(curvature*(gap - s*lam)/(2*hv**2) - 1) < 1e-4
    masses.append(2*free_c/curvature)
probe = K + np.array([0.4, 0.7])
assert abs(band(probe, -1, so=lam) - band(-probe, -1, so=-lam)) < 1e-12
valley_difference = band(K, -1, so=lam) - band(-K, -1, so=lam)
assert abs(valley_difference - 2*lam) < 1e-12

# Electron gas: two spins and two valleys
n = density_cm2*1e-14
n_thermal = kT/(np.pi*c)
mu = kT*np.log(np.expm1(n/n_thermal))


def gas(parabolic, nq, nth):
    q = np.linspace(0, 4.0, nq)[:, None]
    th = np.linspace(0, 2*np.pi, nth, endpoint=False)[None, :]
    E = c*q**2 + 0*th if parabolic else along(q + 0*th, th + 0*q)
    occ = 4*q/(4*np.pi**2)/(np.exp((E - mu)/kT) + 1)
    dq = q[1, 0] - q[0, 0]

    def integrate(y):
        radial = np.mean(y, axis=1)*2*np.pi
        return dq*(np.sum(radial) - (radial[0] + radial[-1])/2)
    number = integrate(occ)
    return number, integrate(occ*E)/number


n_par, mean_E = gas(True, 801, 48)
assert abs(n_par/n - 1) < 1e-4
n_band, _ = gas(False, 801, 48)
n_band_fine, _ = gas(False, 1601, 96)
mesh_shift = abs(n_band_fine/n_band - 1)
assert mesh_shift < 1e-4
q_ratio = 3*np.log1p(np.exp((mu - q_offset)/kT))/np.log1p(np.exp(mu/kT))

print("GENERAL MODELS (a = 1, arbitrary energy units)")
print(f"number of random models of each kind: {n_models}")
print(f"det(1 - R): {det_one_minus_rot:.3f}")
print(f"rotation only: largest slope at K: {max(c3_K):.1e}")
print(f"rotation only: smallest of the models' top slopes at M: {min(c3_M):.3f}")
print(f"rotation only: smallest top K/-K energy difference: {min(c3_valley):.3f}")
print(f"rotation only: largest Hessian anisotropy at K: {max(c3_aniso):.1e}")
print(f"time reversal only: smallest of top slopes at K: {min(tr_K):.3f}")
print(f"time reversal only: largest slope sum K and -K: {max(tr_sum):.1e}")
print(f"time reversal only: largest slope at M: {max(tr_M):.1e}")
print(f"largest diagonal velocity element at K: {diag_velocity:.1e}")
print(f"forced degeneracy: cone slope predicted: {cone_predicted:.4f}")
print(f"forced degeneracy: cone slope min, max: {cone.min():.4f}, {cone.max():.4f}")
print("MOS2-LIKE CHANNEL MODEL (rough round parameters)")
print(f"a = {a} nm, t = {t} eV, gap = {gap} eV, T = {T:.0f} K")
print(f"|K|: {np.linalg.norm(K):.3f} nm^-1")
print(f"hbar v: {hv:.4f} eV nm")
print(f"c = hbar^2/2m: {c:.5f} eV nm^2")
print(f"hbar^2/2m0 for a free electron: {free_c:.5f} eV nm^2")
print(f"mass, formula and band curvature: {mass_formula:.4f}, {mass_numeric:.4f} m0")
print(f"slope at K: {slope_K:.1e} eV nm")
print(f"slope at K + 0.5 nm^-1 along x: {slope_off:.4f} eV nm")
print("ONE BOND STRONGER, TIME REVERSAL KEPT")
print(f"delta: {100*delta:.1f} percent")
print(f"slope at K, formula: {slope_formula:.5f} eV nm")
print(f"slope vector at K: ({gs[0]:.5f}, {gs[1]:.5f}) eV nm")
print(f"slope vector at -K: ({gs_other[0]:.5f}, {gs_other[1]:.5f}) eV nm")
print(f"speed at K: {speed:.3e} cm/s")
print(f"shift of minimum, linear formula: {shift_formula:.4f} nm^-1")
print(f"shift near K: ({shift_K[0]:.4f}, {shift_K[1]:.4f}) nm^-1")
print(f"shift near -K: ({shift_Kp[0]:.4f}, {shift_Kp[1]:.4f}) nm^-1")
print(f"energy of K above moved minimum: {1000*energy_above:.3f} meV")
print("SIZE OF NEGLECTED EFFECTS")
print(f"kT: {1000*kT:.2f} meV; thermal q: {q_th:.4f} nm^-1")
print(f"energy at thermal q, theta 0 and 180 deg: {1000*E_plus:.2f}, {1000*E_minus:.2f} meV")
print(f"warping, formula and band: {100*warp_formula:.2f}, {100*warp_numeric:.2f} percent")
print(f"angle-averaged nonparabolic shift: {100*nonparabolic:.2f} percent")
print(f"sheet density: {density_cm2:.1e} cm^-2")
print(f"thermal density kT/(pi c): {n_thermal*1e14:.3e} cm^-2")
print(f"Fermi level from band edge: {1000*mu:.2f} meV")
print(f"mean energy / kT (1 if nondegenerate): {mean_E/kT:.4f}")
print(f"density change, full band vs parabola: {100*(n_band/n_par-1):.2f} percent")
print(f"mesh-doubling shift of that density: {100*mesh_shift:.1e} percent")
print(f"valence spin splitting, input: {2000*lam:.0f} meV")
print(f"valence K/-K difference for one spin: {1000*valley_difference:.1f} meV")
print(f"conduction masses at K, spin up, down: {masses[0]:.4f}, {masses[1]:.4f} m0")
print(f"conduction spin splitting, rough: {1000*cond_split:.0f} meV")
print(f"conduction spin splitting / kT: {cond_split/kT:.3f}")
print(f"Q valley offset, rough: {q_offset:.1f} eV")
print(f"Q/K electron ratio (6 and 2 valleys, same mass): {q_ratio:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
GENERAL MODELS (a = 1, arbitrary energy units)
number of random models of each kind: 20
det(1 - R): 3.000
rotation only: largest slope at K: 6.2e-12
rotation only: smallest of the models' top slopes at M: 0.520
rotation only: smallest top K/-K energy difference: 0.808
rotation only: largest Hessian anisotropy at K: 7.9e-10
time reversal only: smallest of top slopes at K: 0.175
time reversal only: largest slope sum K and -K: 0.0e+00
time reversal only: largest slope at M: 4.4e-12
largest diagonal velocity element at K: 7.4e-13
forced degeneracy: cone slope predicted: 0.8596
forced degeneracy: cone slope min, max: 0.8596, 0.8596
MOS2-LIKE CHANNEL MODEL (rough round parameters)
a = 0.32 nm, t = 1.3 eV, gap = 1.7 eV, T = 300 K
|K|: 13.090 nm^-1
hbar v: 0.3603 eV nm
c = hbar^2/2m: 0.07635 eV nm^2
hbar^2/2m0 for a free electron: 0.03810 eV nm^2
mass, formula and band curvature: 0.4990, 0.4990 m0
slope at K: 0.0e+00 eV nm
slope at K + 0.5 nm^-1 along x: 0.0694 eV nm
ONE BOND STRONGER, TIME REVERSAL KEPT
delta: 3.0 percent
slope at K, formula: 0.01651 eV nm
slope vector at K: (0.00826, -0.01430) eV nm
slope vector at -K: (-0.00826, 0.01430) eV nm
speed at K: 2.509e+06 cm/s
shift of minimum, linear formula: 0.1083 nm^-1
shift near K: (-0.0544, 0.0942) nm^-1
shift near -K: (0.0544, -0.0942) nm^-1
energy of K above moved minimum: 0.894 meV
SIZE OF NEGLECTED EFFECTS
kT: 25.85 meV; thermal q: 0.5819 nm^-1
energy at thermal q, theta 0 and 180 deg: 24.07, 26.76 meV
warping, formula and band: 5.38, 5.21 percent
angle-averaged nonparabolic shift: -1.69 percent
sheet density: 5.0e+12 cm^-2
thermal density kT/(pi c): 1.078e+13 cm^-2
Fermi level from band edge: -13.63 meV
mean energy / kT (1 if nondegenerate): 1.1220
density change, full band vs parabola: 4.52 percent
mesh-doubling shift of that density: 7.1e-04 percent
valence spin splitting, input: 150 meV
valence K/-K difference for one spin: 150.0 meV
conduction masses at K, spin up, down: 0.4770, 0.5210 m0
conduction spin splitting, rough: 3 meV
conduction spin splitting / kT: 0.116
Q valley offset, rough: 0.2 eV
Q/K electron ratio (6 and 2 valleys, same mass): 1.67e-03
ALL CHECKS PASSED
```
